# Speed of Long Longitudinal Acoustic Waves in a Free Elastic Wire

An infinitely long, uniform wire lies along \(z\). Its material is linear-elastic and isotropic, with density \(\rho\) and Lamé constants \(\lambda,\mu\), and its side surface carries no stress. The cross-section is convex and symmetric under \(x\to-x\) and under \(y\to-y\), like that of a round nanowire, a rectangular fin or a nanosheet.

Consider waves \(\mathbf u(x,y)\,e^{i(qz-\omega t)}\) with \(q>0\), so that \(\partial_z\to iq\). The strain is \(e_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)\), and the stress is \(\sigma_{ij}=\lambda\delta_{ij}\,\mathrm{tr}\,e+2\mu e_{ij}\). Greek indices run over \(x,y\), and \(\mathbf u_t=(u_x,u_y)\). Angle brackets denote the average over the section, and \(\|f\|^2=\langle|f|^2\rangle\), summed over components.

The longitudinal family has \(u_z\) even in \(x\) and \(y\), \(u_x\) odd in \(x\) and even in \(y\), and \(u_y\) even in \(x\) and odd in \(y\). Both mirrors map this family onto itself, so the equations of motion do not mix it with others. Bending starts from a uniform \(u_x\) or \(u_y\), and torsion from \((u_x,u_y)\propto(-y,x)\). Neither has these parities. The task is to find the speed of the lowest longitudinal branch as \(q\to0\), and to see how far the limit reaches.

## (a) Elastic energy

**Define Young modulus \(E\) and Poisson ratio \(\nu\) by a pull along \(z\) with free sides. Separate from the strain energy the part that remains when the sides contract freely.**

**Solution.** In the pull, \(e_{xx}=e_{yy}=-\nu e_{zz}\) and \(\sigma_{xx}=\sigma_{yy}=0\). The trace of the strain is \((1-2\nu)e_{zz}\), so

\[
0=\lambda(1-2\nu)e_{zz}-2\mu\nu e_{zz}\quad\Rightarrow\quad \lambda(1-2\nu)=2\mu\nu ,
\]
\[
\sigma_{zz}=\lambda(1-2\nu)e_{zz}+2\mu e_{zz}=2\mu(1+\nu)e_{zz}\quad\Rightarrow\quad E=2\mu(1+\nu).
\]

I assume \(0\le\nu<\tfrac12\), hence \(\lambda\ge0\).

For complex amplitudes define \(2W=\sigma_{ij}e_{ij}^*=\lambda|\mathrm{tr}\,e|^2+2\mu\sum_{ij}|e_{ij}|^2\). Measure the lateral strain from its freely contracted value:

\[
d_{\alpha\beta}=e_{\alpha\beta}+\nu e_{zz}\delta_{\alpha\beta},\qquad D=d_{xx}+d_{yy}.
\]

Then \(\mathrm{tr}\,e=(1-2\nu)e_{zz}+D\), and
\[
\sum_{\alpha\beta}|e_{\alpha\beta}|^2=\sum_{\alpha\beta}|d_{\alpha\beta}|^2-2\nu\,\mathrm{Re}(e_{zz}^*D)+2\nu^2|e_{zz}|^2 .
\]

The coefficient of \(\mathrm{Re}(e_{zz}^*D)\) in \(2W\) is \(2\lambda(1-2\nu)-4\mu\nu=0\). That of \(|e_{zz}|^2\) is
\[
\lambda(1-2\nu)^2+2\mu+4\mu\nu^2=2\mu\nu(1-2\nu)+2\mu+4\mu\nu^2=2\mu(1+\nu)=E .
\]

Therefore
\[
2W=E|e_{zz}|^2+\lambda|D|^2+2\mu|d|^2+4\mu\left(|e_{xz}|^2+|e_{yz}|^2\right),
\]
where \(|d|^2=\sum_{\alpha\beta}|d_{\alpha\beta}|^2\). No term is negative. For a given axial strain the least energy density is \(E|e_{zz}|^2/2\).

## (b) Frequency from energy

**Relate \(\omega^2\) to the strain energy and state the minimum principle for the family.**

**Solution.** The equation of motion is \(-\rho\omega^2u_i=\partial_\alpha\sigma_{i\alpha}+iq\sigma_{iz}\). Multiply by \(u_i^*\), sum and average over the section. Integration by parts in \(x,y\) leaves no edge term because the sides are stress-free. Since \(iq\,u_i^*=-(iq\,u_i)^*\), the axial term has the same sign as the others:
\[
\rho\omega^2\|\mathbf u\|^2=\langle\sigma_{ij}(\partial_ju_i)^*\rangle=\langle\sigma_{ij}e_{ij}^*\rangle=\langle2W\rangle .
\]
The symmetry of \(\sigma_{ij}\) gives the second equality.

At fixed \(q\), the modes of the finite section form a complete orthogonal set. Expanding a trial field in normalized modes with coefficients \(a_n\) gives
\[
\frac{\langle2W\rangle}{\rho\|\mathbf u\|^2}=\frac{\sum_n|a_n|^2\omega_n^2}{\sum_n|a_n|^2}\ge\omega_1^2 .
\]
With trial fields of the stated parities, \(\omega_1\) is the lowest frequency of the longitudinal family.

## (c) A bound from above

**Use a uniform axial motion with free lateral contraction as trial field.**

**Solution.** Uniform \(u_z=1\) gives \(e_{zz}=iq\). Contraction by \(-\nu e_{zz}\) requires \(u_\alpha=-i\nu q x_\alpha\), which has the right parities. Then \(d_{\alpha\beta}=0\), but some axial shear remains:
\[
e_{\alpha z}=\tfrac12(\partial_\alpha u_z+iqu_\alpha)=\tfrac12\nu q^2x_\alpha .
\]
With \(r^2=x^2+y^2\),
\[
\langle2W\rangle=Eq^2+\mu\nu^2q^4\langle r^2\rangle,\qquad
\|\mathbf u\|^2=1+\nu^2q^2\langle r^2\rangle .
\]
Put \(s=\nu^2q^2\langle r^2\rangle\) and \(c_0^2=E/\rho\). The minimum principle gives
\[
\omega^2\le c_0^2q^2\,\frac{1+s\mu/E}{1+s}\le c_0^2q^2 ,
\]
because \(\mu/E=1/[2(1+\nu)]<1\).

## (d) A bound from below, and the limit

**Show that the lateral motion is small for long waves, and find the limiting speed.**

**Solution.** Normalize the lowest mode to \(\|\mathbf u\|=1\) and let \(T=\|\mathbf u_t\|^2\) be its lateral share of the kinetic energy. Since \(\|e_{zz}\|^2=q^2(1-T)\), parts (a) and (b) give
\[
\rho\omega^2=Eq^2(1-T)+Q,\qquad
Q=\langle\lambda|D|^2+2\mu|d|^2+4\mu(|e_{xz}|^2+|e_{yz}|^2)\rangle .
\]
The upper bound \(\rho\omega^2\le Eq^2\) implies \(Q\le Eq^2T\le Eq^2\). Hence \(2\mu\|d\|^2\le Eq^2\), or \(\|d\|\le q\sqrt{1+\nu}\). The lateral strain is \(e_{\alpha\beta}=d_{\alpha\beta}-\nu e_{zz}\delta_{\alpha\beta}\). The unit matrix in two dimensions has norm \(\sqrt2\), so the triangle inequality gives
\[
\|e_t\|\le q\left[\sqrt{1+\nu}+\sqrt2\,\nu\right].
\]

Small strain must now be turned into small displacement. Being odd, \(u_x\) vanishes at \(x=0\). By convexity and mirror symmetry, the line from \((0,y)\) to \((x,y)\) lies in the section. On a half-chord of length \(h\le\ell\), where \(\ell\) is the largest half-width along \(x\) or \(y\), the Cauchy–Schwarz inequality gives
\[
|u_x(x,y)|^2=\left|\int_0^x e_{xx}\,dx'\right|^2\le x\int_0^h|e_{xx}|^2dx',
\qquad
\int_0^h|u_x|^2dx\le\frac{h^2}{2}\int_0^h|e_{xx}|^2dx .
\]
The other half-chord and the component \(u_y\) are treated alike. Summing,
\[
T\le\frac{\ell^2}{2}\|e_t\|^2\le B,\qquad
B=\frac{(q\ell)^2}{2}\left[\sqrt{1+\nu}+\sqrt2\,\nu\right]^2 .
\]
Since \(Q\ge0\),
\[
c_0^2q^2(1-B)\le\omega^2\le c_0^2q^2 .
\]
As \(q\to0\), \(B\to0\) and the two bounds meet:
\[
\boxed{\lim_{q\to0}\frac{\omega}{q}=\sqrt{\frac{E}{\rho}}}
\]

The shape of the section has dropped out. The condition is that \(q\ell\) be small, so for a nanosheet the width counts, not merely the thickness.

## (e) Is there a second such branch?

**Show that no other branch of the family has a frequency that vanishes as \(q\to0\).**

**Solution.** Suppose a normalized mode has \(\omega\to0\) as \(q\to0\). Every non-negative term of its energy must vanish. Thus \(\|d\|\to0\), and since \(qu_z\to0\) in norm, \(\|e_t\|\to0\). The displacement inequality in (d) then gives \(\mathbf u_t\to0\). The shear term equals \(\mu\|\nabla_tu_z+iq\mathbf u_t\|^2\), where \(\nabla_t\) is the gradient in the section, so \(\nabla_tu_z\to0\) in norm. On a connected section this forces \(u_z\) towards a constant. Explicitly,
\[
\|u_z-\langle u_z\rangle\|\le C_P\|\nabla_tu_z\| ,
\]
where \(1/C_P^2\) is the lowest non-zero eigenvalue of \(-\nabla_t^2\) with zero normal derivative at the edge.

Two such modes would both approach \((0,0,1)\), up to a phase, and their overlap would approach modulus one. But distinct modes at the same \(q\) are orthogonal. Hence there is one acoustic branch in this family.

## (f) The first departure from the limit

**Find the leading correction to the speed at small \(q\).**

**Solution.** The trial field in (c) had some axial shear. Remove it by letting the axial motion vary over the section:
\[
u_z=1+g,\quad g=-\tfrac12\nu q^2(r^2-\langle r^2\rangle),\quad u_\alpha=-i\nu qx_\alpha .
\]
Now \(\partial_\alpha u_z+iqu_\alpha=-\nu q^2x_\alpha+\nu q^2x_\alpha=0\). Also \(e_{zz}=iq(1+g)\) and \(d_{\alpha\beta}=i\nu qg\,\delta_{\alpha\beta}\), so \(|D|^2=4\nu^2q^2g^2\) and \(|d|^2=2\nu^2q^2g^2\). Because \(\langle g\rangle=0\),
\[
\langle2W\rangle=Eq^2(1+\langle g^2\rangle)+4(\lambda+\mu)\nu^2q^2\langle g^2\rangle=Eq^2+O(q^6),
\]
while \(\|\mathbf u\|^2=1+s+\langle g^2\rangle=1+s+O(q^4)\). Hence \(\omega^2\le c_0^2q^2[1-s+O(q^4)]\).

For a matching lower bound, return to the true normalized mode and write \(U=\langle u_z\rangle\), with \(|U|\le1\). Let \(w_\alpha=u_\alpha+i\nu qUx_\alpha\) be the departure from uniform contraction. Its diagonal strains are
\[
\partial_xw_x=d_{xx}-i\nu q(u_z-U),
\]
and similarly for \(y\). From the shear term, \(\|\nabla_tu_z\|\le\sqrt{Q/\mu}+q\sqrt T\), and \(T=O(q^2)\) by (d). The inequalities of (d) and (e) therefore give, with \(K\) independent of \(q\),
\[
\|\mathbf w\|\le K(\sqrt Q+q^3),\qquad
\sqrt T\le\sqrt s+K(\sqrt Q+q^3).
\]
Square the second inequality and insert it in \(\rho\omega^2=Eq^2(1-T)+Q\):
\[
\rho\omega^2\ge Eq^2(1-s)+Q-2EKq^2\sqrt s\,(\sqrt Q+q^3)-EK^2q^2(\sqrt Q+q^3)^2 .
\]
Since \(\sqrt s\propto q\), the terms without \(Q\) are at most of order \(q^6\). The last bracket is at most \(2Q+2q^6\), so for small \(q\) its part in \(Q\) uses up less than half of the positive \(Q\). What is left has the form \(\tfrac12Q-K'q^3\sqrt Q\), whose minimum over \(\sqrt Q\) is \(-K'^2q^6/2\). Thus \(\omega^2\ge c_0^2q^2[1-s-O(q^4)]\). Both bounds agree, and the square root gives
\[
\frac{\omega}{q}=c_0\left[1-\tfrac12\nu^2q^2\langle r^2\rangle+O(q^4)\right].
\]

The numerator kept its value \(Eq^2\) to this order, while the moving mass gained the factor \(1+s\). The slowing is due to lateral inertia. A disk of radius \(R\) has \(\langle r^2\rangle=R^2/2\), and a rectangle with full sides \(a,b\) has \(\langle r^2\rangle=(a^2+b^2)/12\).

## (g) What if the sides cannot move?

**Repeat the calculation with lateral motion blocked, and compare the speeds.**

**Solution.** Set \(\mathbf u_t=0\). The original energy expression becomes
\[
2W=(\lambda+2\mu)q^2|u_z|^2+\mu|\nabla_tu_z|^2 .
\]
The minimum has constant \(u_z\), so the speed is \(c_L=\sqrt{(\lambda+2\mu)/\rho}\), the bulk longitudinal value. Using \(\lambda=2\mu\nu/(1-2\nu)\), one has \(\lambda+2\mu=2\mu(1-\nu)/(1-2\nu)\), and
\[
\frac{c_0^2}{c_L^2}=\frac{E}{\lambda+2\mu}=\frac{(1+\nu)(1-2\nu)}{1-\nu}.
\]
For \(\nu=0\) the speeds coincide, as there is no lateral contraction to block. For \(\nu\to\tfrac12\) at fixed \(E\), \(c_L\) diverges while \(c_0\) stays finite: a nearly incompressible wire can still stretch by becoming thinner.

## (h) An SnO\(_2\) nanowire

**Evaluate the result for a free wire of diameter 20 nm, and judge its use for a transistor channel.**

**Solution.** Take rough typical crystal stiffnesses \(C_{11},C_{12},C_{13},C_{33},C_{44},C_{66}=260,180,160,450,100,210\) GPa and density \(7.0\ \mathrm{g/cm^3}\). An isotropic substitute is obtained by averaging the uniform-strain (Voigt) and uniform-stress (Reuss) estimates of the bulk and shear moduli. This gives a bulk modulus of 214.3 GPa and \(\mu=99.3\) GPa. The two estimates of \(\mu\) are 113 and 85 GPa, so the substitute is far less certain than the digits carried below. Then
\[
\lambda=214.3-\tfrac23(99.3)=148.1\ \mathrm{GPa},\qquad
\nu=\frac{\lambda}{2(\lambda+\mu)}=0.299,
\]
and \(E=2\mu(1+\nu)\approx258\) GPa. The speeds are
\[
c_0=\sqrt{\frac{258\times10^9\ \mathrm{Pa}}{7000\ \mathrm{kg/m^3}}}\approx6070\ \mathrm{m/s},\qquad
c_L\approx7040\ \mathrm{m/s}.
\]
The free wire is 14% slower than the bulk longitudinal wave.

At a wavelength of 200 nm, \(qR=2\pi(10)/200=0.314\). The correction is \(\nu^2(qR)^2/4=0.0022\), which lowers the speed to about 6057 m/s. The frequency is \(6057/(200\times10^{-9})\approx30.3\) GHz, and the phonon energy is 0.125 meV.

The correction reaches 1% at \(qR=0.2/\nu=0.668\), a wavelength of 94 nm. Numerical solution of the frequency equation of a free circular cylinder gives 1.07% there. At \(qR=2\) it gives \(0.850c_0\) for the axisymmetric branch, whereas the two-term formula gives \(0.910c_0\), so the expansion is then too crude. At this \(qR\) a branch varying as \(\cos2\theta\), which has the same mirror parities, has already dropped below it, to about \(0.81c_0\).

In a single-crystal SnO\(_2\) wire the speed depends on the crystal direction along the wire, and this anisotropy is the largest of the material effects estimated here. With the same rough stiffnesses and free sides, the computed long-wave speeds are about 6900, 4280 and 7240 m/s for wires along [001], [100] and [110]. They differ from the isotropic value by +14%, −29% and +19%. For these three axes they agree with \(\sqrt{E_{\rm axis}/\rho}\), where \(E_{\rm axis}\) is the Young modulus along the wire: 334, 128 and 367 GPa. The [100] value is sensitive to \(C_{11}-C_{12}\): stiffnesses changed by about 3% or less, with \(C_{11}-C_{12}=84.5\) instead of 80 GPa, give 135 GPa and about 4390 m/s. The first correction also depends on direction, through the lateral Poisson ratios, so the 1% wavelength found above belongs to the isotropic substitute. A bonded 2 nm coating with the same elastic constants as the isotropic core but 1.4 times its density lowers the speed to 5730 m/s, a change of −6%. An assumed surface modulus of 10 N/m would shift it by about 0.4%. A gate stack or substrate also breaks the free-side condition. Blocking lateral motion alone raises the speed by 16% in the isotropic substitute, and by about 16%, 42% and 8% for wires along [001], [100] and [110], but a real support can also resist axial motion and carry energy away, which this estimate omits.

For transport, the wavelength is a stronger restriction. Take a rough electron mass \(m=0.3m_e\) and kinetic energy \(k_BT\) along the wire at 300 K. Nearly elastic backscattering within one electron subband reverses the wavenumber along the wire and needs
\[
q=\frac{2\sqrt{2mk_BT}}{\hbar}=0.902\ \mathrm{nm^{-1}},\qquad qR=9.02 .
\]
The long-wave limit does not apply: the lowest axisymmetric branch has a phase speed of about 3490 m/s there, far below \(c_0\). Its phonon energy is about 8% of \(k_BT\), but this surface-like branch hardly couples to an electron in the lowest subband through the dilatation. For a hard-wall subband, that coupling lies almost wholly in higher axisymmetric branches with phase speeds of about 6900 to 8300 m/s and energies near 17% of \(k_BT\). Such an energy shifts \(q\) by about 4%, so the scattering is still roughly elastic. On cooling at fixed radius and mass, \(q\propto\sqrt T\) only while this remains true. Carried down to the 1% condition, the scaling would give
\[
300\left(\frac{0.668}{9.02}\right)^2\approx1.6\ \mathrm K ,
\]
but there the phonon energy, about 0.26 meV, exceeds \(k_BT\approx0.14\) meV. The elastic estimate has then failed, and energy and momentum conservation must be solved together.
In a degenerate channel with one occupied subband, the Fermi wavenumber replaces the thermal one; if several subbands are occupied, each has its own Fermi wavenumber, and scattering between them must also be considered. The same holds for the non-degenerate example at 300 K: with hard walls the first subband gap is about 11 meV, below \(k_BT\approx26\) meV, and only about a quarter of the electrons are in the lowest subband. The mass also depends on direction; about \(0.23m_e\) along [001] gives \(qR\approx8.0\). The speed \(\sqrt{E/\rho}\) thus describes long vibrations of the free wire, while room-temperature backscattering in this example requires the full phonon dispersion. Further values are in the numerical output.

## Calculated quantities

```
SnO2 wire, rough typical crystal constants
C11 = 260 GPa
C12 = 180 GPa
C13 = 160 GPa
C33 = 450 GPa
C44 = 100 GPa
C66 = 210 GPa
density = 7.0 g/cm3
isotropic average: bulk modulus = 214.3 GPa
shear modulus mu = 99.3 GPa
Lame lambda = 148.1 GPa
Young modulus E = 257.9 GPa
Poisson ratio nu = 0.2994
wire speed sqrt(E/rho) = 6070 m/s
bulk longitudinal speed = 7037 m/s
bulk shear speed = 3765 m/s
wire/bulk longitudinal speed = 0.8626
disk: Ritz limit / sqrt(E/rho) = 1.000000
disk: q^2 coefficient, Ritz = -0.02241
disk: q^2 coefficient, formula = -0.02241
5:1 sheet: Ritz limit / sqrt(E/rho) = 1.000000
5:1 sheet: q^2 coefficient, Ritz = -0.01553
5:1 sheet: q^2 coefficient, formula = -0.01554
disk qR=0.1: lateral/axial strain = -0.2998
disk qR=0.1: lateral kinetic share = 4.496e-04
same share, formula = 4.482e-04
speed with lateral motion blocked = 7037 m/s
next mode, omega R/shear speed = 2.347
exact cylinder, qR=0.5: speed/c0 = 0.99417
exact cylinder, qR=1.0: speed/c0 = 0.97362
exact cylinder, qR=2.0: speed/c0 = 0.84982
wire radius = 10 nm; wavelength = 200 nm
qR at this wavelength = 0.3142
speed at this wavelength = 6057 m/s
frequency = 30.28 GHz
phonon energy = 0.1252 meV
qR for about 1% slowing = 0.668
exact slowing there = 1.07 %
wavelength there = 94 nm
[001] wire: E = 334 GPa, speed = 6904 m/s
[100] wire: E = 128 GPa, speed = 4284 m/s
[110] wire: E = 367 GPa, speed = 7243 m/s
coating 2 nm, density ratio 1.4: 5730 m/s
surface modulus 10 N/m: shift 0.39 %
electron mass = 0.3 m_e (rough), T = 300 K
backscattering phonon q = 0.902 1/nm, qR = 9.02
lowest-branch phase speed there = 3492 m/s
T for backscattering at 1% slowing = 1.64 K
```
